# Oxygen-17 quadrupole coupling and the Si-O-Si angle from hybrid orbitals: verification in Python

```python
"""
Oxygen-17 field gradient of a bridging oxygen against the Si-O-Si angle theta.

Result under test (hybrid-orbital model, theta >= arccos(-1/3)):
    C_Q(theta)/C_Q(180 deg) = (1 - 3 cos theta) / (2 (1 - cos theta))
    eta(theta)              = 3 (1 + cos theta) / (1 - 3 cos theta)
Below arccos(-1/3) the principal axis switches and eta = -3 cos theta.

Symbols: V = traceless second derivative of the electrostatic potential at O,
principal values |V1| >= |V2| >= |V3|, eta = (V3 - V2)/V1, C_Q = e Q V1 / h.
Axes: x = bisector, y = normal to the Si-O-Si plane, z = parallel to Si...Si.
delta_pop = lone-pair population minus bond-hybrid population on oxygen.
Atomic units unless a unit is named. The cluster is H3Si-O-SiH3 at RHF level.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import null_space
from scipy.optimize import brentq
from pyscf import gto, scf, lo, lib

lib.num_threads(1)

Q_BARN = -0.026            # rough 17O quadrupole moment, an input
SI_O, SI_H = 1.64, 1.48    # chosen bond lengths, angstrom
EFG_UNIT = const.physical_constants["atomic unit of electric field gradient"][0]
MHZ_PER_AU = const.e * Q_BARN * 1e-28 * EFG_UNIT / const.h / 1e6
SWITCH = np.degrees(np.arccos(-1 / 3))


def principal(tensor):
    """Largest principal value and asymmetry of a traceless tensor."""
    values = np.linalg.eigvalsh(tensor)
    v3, v2, v1 = values[np.argsort(abs(values))]
    return v1, (v3 - v2) / v1


# ---------- derived formulas ----------
def ratio_formula(theta):
    x = np.cos(np.radians(theta))
    return (1 - 3 * x) / (2 * (1 - x))


def eta_formula(theta):
    x = np.cos(np.radians(theta))
    return 3 * (1 + x) / (1 - 3 * x) if theta >= SWITCH else -3 * x


def angle_from_eta(eta):
    return np.degrees(np.arccos((eta - 3) / (3 * (1 + eta))))


# ---------- model from its definition: angular quadrature and hybrids ----------
def angular_operator():
    """Integrals of Y_i (3 n_a n_b - delta_ab) Y_j for s, px, py, pz."""
    u, wu = np.polynomial.legendre.leggauss(8)
    phi = 2 * np.pi * np.arange(12) / 12
    uu, pp = np.meshgrid(u, phi, indexing="ij")
    weight = (wu[:, None] * np.full(12, 2 * np.pi / 12)).ravel()
    rho = np.sqrt(1 - uu**2)
    n = np.array([rho * np.cos(pp), rho * np.sin(pp), uu]).reshape(3, -1)
    y = np.vstack([np.ones(n.shape[1]), np.sqrt(3) * n]) / np.sqrt(4 * np.pi)
    quad_op = 3 * n[:, None] * n[None] - np.eye(3)[:, :, None]
    return np.einsum("ig,jg,abg,g->abij", y, y, quad_op, weight)


ANGULAR = angular_operator()
assert np.allclose(np.diag(ANGULAR[:, :, 3, 3]), [-0.4, -0.4, 0.8], atol=1e-12)
assert np.allclose(ANGULAR[:, :, 0, :], 0, atol=1e-12)


def hybrid_tensor(theta, n_bond, n_lone):
    """Model tensor in units of <r^-3>, and the s fraction of a bond hybrid."""
    half = np.radians(theta) / 2
    d1 = np.array([np.cos(half), 0, np.sin(half)])
    d2 = d1 * [1, 1, -1]
    s = brentq(lambda f: f + (1 - f) * (d1 @ d2), 0, 1, xtol=1e-14)
    bonds = np.array([np.r_[np.sqrt(s), np.sqrt(1 - s) * d] for d in (d1, d2)])
    lone = null_space(bonds)
    density = n_bond * bonds.T @ bonds + n_lone * lone @ lone.T
    return -np.einsum("abij,ij->ab", ANGULAR, density), s


for n_b, n_l in ((1.6, 2.0), (1.7, 1.95)):
    for angle in (95, 105, 112, 120, 135, 150, 165, 180):
        tensor, s_frac = hybrid_tensor(angle, n_b, n_l)
        v1, eta = principal(tensor)
        assert abs(eta - eta_formula(angle)) < 1e-9
        scale = 0.8 * (n_l - n_b)
        assert abs(tensor[2, 2] - scale * ratio_formula(angle)) < 1e-10
        if angle > SWITCH:
            assert abs(v1 - scale * (0.5 + s_frac)) < 1e-10
            assert abs(angle_from_eta(max(eta, 0)) - angle) < 1e-3
        else:
            assert v1 < 0 and abs(v1 - tensor[1, 1]) < 1e-12
# near-linear expansion, from the numerical hybrids
bend = np.radians(2.0)
t_near, _ = hybrid_tensor(178.0, 1.6, 2.0)
v_near, eta_near = principal(t_near)
assert abs(eta_near / bend**2 - 3 / 8) < 1e-3
assert abs((1 - v_near / 0.32) / bend**2 - 1 / 8) < 1e-3


# ---------- field-gradient integrals for Gaussian orbitals ----------
def efg_integrals(mol, centre):
    nao = mol.nao
    with mol.with_rinv_origin(centre):
        op = mol.intor("int1e_ipiprinv", comp=9).reshape(3, 3, nao, nao)
        op = op + mol.intor("int1e_iprinvip", comp=9).reshape(3, 3, nao, nao)
    op = op + op.transpose(0, 1, 3, 2)
    trace = np.einsum("aaij->ij", op)
    return op - np.eye(3)[:, :, None, None] * trace / 3


# ---------- free-atom <r^-3> of oxygen 2p ----------
sp_basis = [b for b in gto.basis.load("cc-pvtz", "O") if b[0] < 2]
atom = gto.M(atom="O 0 0 0", basis={"O": sp_basis}, spin=2, verbose=0)
atom_hf = scf.ROHF(atom)
atom_hf.kernel()
assert atom_hf.converged
p_orb = atom_hf.mo_coeff[:, np.where(atom_hf.mo_occ == 1)[0][0]]
p_tensor = np.einsum("abij,i,j->ab", efg_integrals(atom, np.zeros(3)), p_orb, p_orb)
p_vals, p_vecs = np.linalg.eigh(p_tensor)
r3 = p_vals[-1] / 0.8
p_axis = p_vecs[:, -1]


def radial_integrand(r):
    value = atom.eval_gto("GTOval_sph", (r * p_axis)[None])[0] @ p_orb
    return value**2 * 4 * np.pi / 3 / r


r3_quad = quad(radial_integrand, 1e-7, 1, limit=200)[0]
r3_quad += quad(radial_integrand, 1, 15, limit=200)[0]
assert abs(r3_quad / r3 - 1) < 1e-4


# ---------- cluster ----------
def disiloxane(theta):
    half = np.radians(theta) / 2
    atoms = [("O", (0.0, 0.0, 0.0))]
    for sign in (1, -1):
        axis = np.array([np.cos(half), 0, sign * np.sin(half)])
        away = np.array([-np.sin(half), 0, sign * np.cos(half)])
        normal = np.array([0.0, 1.0, 0.0])
        atoms.append(("Si", SI_O * axis))
        for turn in (0, 2 * np.pi / 3, 4 * np.pi / 3):
            side = np.cos(turn) * away + np.sin(turn) * normal
            atoms.append(("H", SI_O * axis
                          + SI_H * (axis / 3 + np.sqrt(8) / 3 * side)))
    return gto.M(atom=atoms, unit="Angstrom", verbose=0,
                 basis={"O": "cc-pvtz", "Si": "6-31g*", "H": "6-31g"})


def nuclear_efg(mol):
    total = np.zeros((3, 3))
    for k in range(1, mol.natm):
        r = mol.atom_coord(k) - mol.atom_coord(0)
        d = np.linalg.norm(r)
        total += mol.atom_charge(k) * (3 * np.outer(r, r) - d**2 * np.eye(3)) / d**5
    return total


def potential(mol, dm, point):
    """Potential of all electrons and of every nucleus except oxygen."""
    with mol.with_rinv_origin(point):
        value = -np.einsum("ij,ij", dm, mol.intor("int1e_rinv"))
    for k in range(1, mol.natm):
        value += mol.atom_charge(k) / np.linalg.norm(point - mol.atom_coord(k))
    return value


def oxygen_2p_populations(mol, mf, dm):
    overlap = mol.intor("int1e_ovlp")
    iao = lo.iao.iao(mol, mf.mo_coeff[:, mf.mo_occ > 0])
    iao = lo.vec_lowdin(iao, overlap)
    pops = np.einsum("pi,pq,qi->i", overlap @ iao, dm, overlap @ iao)
    labels = lo.iao.reference_mol(mol).ao_labels(fmt=None)
    found = {lab[3]: pops[i] for i, lab in enumerate(labels)
             if lab[0] == 0 and lab[2] == "2p"}
    return np.array([found[k] for k in ("x", "y", "z")])


angles = [120, 135, 150, 165, 180]
rows = []
for angle in angles:
    mol = disiloxane(angle)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    dm = mf.make_rdm1()
    ints = efg_integrals(mol, mol.atom_coord(0))
    tensor = nuclear_efg(mol) - np.einsum("abij,ij->ab", ints, dm)
    lo_ao, hi_ao = mol.aoslice_by_atom()[0][2:4]
    block = slice(lo_ao, hi_ao)
    vzz_oxygen = -np.einsum("ij,ij", ints[2, 2][block, block], dm[block, block])
    if angle == 135:       # finite differences of the potential itself
        step = 0.004
        mid = potential(mol, dm, np.zeros(3))
        second = np.array([(potential(mol, dm, step * e) + potential(mol, dm, -step * e)
                            - 2 * mid) / step**2 for e in np.eye(3)])
        second -= second.mean()
        fd_error = np.max(abs(second - np.diag(tensor))) / abs(tensor[2, 2])
        assert fd_error < 5e-3
    v1, eta = principal(tensor)
    pops = oxygen_2p_populations(mol, mf, dm)
    v_pop = 0.8 * r3 * ((pops[0] + pops[1]) / 2 - pops[2])
    rows.append(dict(V=np.diag(tensor), v1=v1, eta=eta, pops=pops,
                     v_pop=v_pop, v_oxy=vzz_oxygen, energy=mf.e_tot))

v1_all = np.array([r["v1"] for r in rows])
eta_all = np.array([r["eta"] for r in rows])
for angle, r in zip(angles, rows):
    assert r["v1"] > 0 and abs(r["v1"] - r["V"][2]) < 1e-6   # z is principal
    assert r["pops"][2] < min(r["pops"][:2])                 # hole along z
    if angle <= 135:
        assert r["pops"][0] < r["pops"][1]                   # second hole along x
    if angle >= 135:
        assert abs(r["eta"] - eta_formula(angle)) < 0.15
        assert abs(r["v1"] / v1_all[-1] - ratio_formula(angle)) < 0.15
assert np.all(np.diff(v1_all) > 0) and np.all(np.diff(eta_all) < 0)
assert eta_all[-1] < 1e-3
assert abs(rows[-1]["pops"][0] - rows[-1]["pops"][1]) < 1e-3

# ---------- output ----------
print(f"Q(17O), rough input: {Q_BARN} barn")
print(f"C_Q per atomic unit of V: {MHZ_PER_AU:.3f} MHz")
print(f"Si-O {SI_O} angstrom, Si-H {SI_H} angstrom")
print(f"axis switch angle: {SWITCH:.2f} deg")
print(f"free O atom 2p <r^-3>: {r3:.3f} a.u. (radial quadrature {r3_quad:.3f})")
print(f"finite-difference check of V, relative error: {fd_error:.1e}")
print("MODEL: angle/deg, s fraction, C_Q/C_Q(180), eta")
for angle in angles:
    s_frac = hybrid_tensor(angle, 1.6, 2.0)[1]
    print(f"  {angle}  {s_frac:.4f}  {ratio_formula(angle):.4f}  {eta_formula(angle):.4f}")
print("CLUSTER tensor: angle/deg, Vxx, Vyy, Vzz (a.u.)")
for angle, r in zip(angles, rows):
    print(f"  {angle}  " + "  ".join(f"{v:.4f}" for v in r["V"]))
print("C_Q: angle/deg, cluster MHz, anchored model MHz, cluster ratio")
for angle, r in zip(angles, rows):
    print(f"  {angle}  {r['v1'] * MHZ_PER_AU:.3f}  "
          f"{v1_all[-1] * ratio_formula(angle) * MHZ_PER_AU:.3f}  "
          f"{r['v1'] / v1_all[-1]:.4f}")
print("ETA: angle/deg, cluster, model, angle inferred from cluster eta/deg")
for angle, r in zip(angles, rows):
    print(f"  {angle}  {r['eta']:.4f}  {eta_formula(angle):.4f}  "
          f"{angle_from_eta(r['eta']):.1f}")
print("O 2p populations: angle/deg, Nx, Ny, Nz (electrons)")
for angle, r in zip(angles, rows):
    print(f"  {angle}  " + "  ".join(f"{n:.4f}" for n in r["pops"]))
print("Vzz (a.u.): angle/deg, from populations, O functions only, full")
for angle, r in zip(angles, rows):
    print(f"  {angle}  {r['v_pop']:.4f}  {r['v_oxy']:.4f}  {r['V'][2]:.4f}")
print(f"delta_pop that reproduces cluster Vzz at 180 deg: {v1_all[-1] / (0.8 * r3):.4f}")
print(f"delta_pop from populations at 180 deg: {rows[-1]['v_pop'] / (0.8 * r3):.4f}")
print(f"RHF energy at 180 deg: {rows[-1]['energy']:.5f} hartree")
print("ALL CHECKS PASSED")
```

It prints:

```
Q(17O), rough input: -0.026 barn
C_Q per atomic unit of V: -6.109 MHz
Si-O 1.64 angstrom, Si-H 1.48 angstrom
axis switch angle: 109.47 deg
free O atom 2p <r^-3>: 5.040 a.u. (radial quadrature 5.040)
finite-difference check of V, relative error: 1.6e-04
MODEL: angle/deg, s fraction, C_Q/C_Q(180), eta
  120  0.3333  0.8333  0.6000
  135  0.4142  0.9142  0.2815
  150  0.4641  0.9641  0.1117
  165  0.4913  0.9913  0.0262
  180  0.5000  1.0000  0.0000
CLUSTER tensor: angle/deg, Vxx, Vyy, Vzz (a.u.)
  120  -0.1173  -0.7112  0.8286
  135  -0.3163  -0.6654  0.9817
  150  -0.4587  -0.6257  1.0844
  165  -0.5474  -0.5967  1.1441
  180  -0.5819  -0.5819  1.1638
C_Q: angle/deg, cluster MHz, anchored model MHz, cluster ratio
  120  -5.062  -5.925  0.7119
  135  -5.997  -6.500  0.8435
  150  -6.625  -6.855  0.9317
  165  -6.990  -7.048  0.9831
  180  -7.110  -7.110  1.0000
ETA: angle/deg, cluster, model, angle inferred from cluster eta/deg
  120  0.7168  0.6000  116.3
  135  0.3556  0.2815  130.6
  150  0.1540  0.1117  145.3
  165  0.0431  0.0262  160.9
  180  0.0000  0.0000  180.0
O 2p populations: angle/deg, Nx, Ny, Nz (electrons)
  120  1.8269  1.8819  1.6188
  135  1.8514  1.8839  1.6104
  150  1.8688  1.8847  1.6072
  165  1.8798  1.8847  1.6066
  180  1.8841  1.8841  1.6066
Vzz (a.u.): angle/deg, from populations, O functions only, full
  120  0.9498  0.9637  0.8286
  135  1.0370  1.1510  0.9817
  150  1.0869  1.2906  1.0844
  165  1.1116  1.3824  1.1441
  180  1.1188  1.4153  1.1638
delta_pop that reproduces cluster Vzz at 180 deg: 0.2887
delta_pop from populations at 180 deg: 0.2775
RHF energy at 180 deg: -656.28855 hartree
ALL CHECKS PASSED
```
